Student: You claim that an atom crosses one given saddle at the rate

w = (kT/h) · [∏ᵢ 2 sinh(uᵢ/2) / ∏ⱼ 2 sinh(u'ⱼ/2)] · [(u_b/2)/sin(u_b/2)] · exp(−ΔE/kT).

Vineyard's classical rate contains no h. What do you assume to get one that does?

Lecturer: Four premises.

1. The well is harmonic, with N modes of frequencies νᵢ, and is in thermal equilibrium at temperature T.

2. At the saddle the motion separates into N − 1 stable harmonic modes of frequencies ν'ⱼ and one unstable coordinate x of mass m. Along x the potential is ΔE − ½mω_b²x², with ω_b = 2πν_b and ν_b > 0.

3. This parabola holds at every energy that enters the rate, however far below the top.

4. States arriving from the well have its Boltzmann occupation, and an atom that has crossed does not return.

The conventions are u = hν/kT for each mode and ħ = h/2π. ΔE is the potential at the saddle minus that at the well minimum, so it contains no zero-point energy. Energies E are counted from the well minimum.

Student: Start with the counting. Where does 1/h come from?

Lecturer: From the density of states. Let the stable saddle modes be in state n, with energy E'ₙ. On the incoming side, a phase-space cell dx dp holds dx dp/h states, each occupied with probability exp(−E/kT)/Z₀. Here Z₀ is the partition function of the well. Atoms of velocity v leave the cell in a time dx/v, so the arrival rate is v dp/h times the occupation. Since v = dE/dp at fixed x, this is

dE exp(−E/kT)/(hZ₀).

Write E = ΔE + E'ₙ + ε, where ε is the energy of the unstable coordinate relative to the barrier top. With a transmission probability P(ε), the sum over n gives

w = [1/(hZ₀)] exp(−ΔE/kT) · Σₙ exp(−E'ₙ/kT) · ∫ dε exp(−ε/kT) P(ε),

and premise 3 lets ε run from −∞ to ∞.

Student: Then set P = 1 above the top and 0 below it. Why complicate matters?

Lecturer: That choice makes the integral kT and removes tunnelling and reflection by assumption. The parabola fixes P, so let us calculate it.

Define Q = x√(mω_b/ħ) and K = p/√(mħω_b), so that [Q, K] = i. The Hamiltonian of the unstable coordinate is H = ħω_b(K² − Q²)/2. Now put

A = (K + Q)/√2, B = (K − Q)/√2.

Then [A, B] = i and H = ħω_b(AB + BA)/2. Heisenberg's equation gives dA/dt = (i/ħ)[H, A] = ω_b A and dB/dt = −ω_b B. Therefore

Q(t) = [A exp(ω_b t) − B exp(−ω_b t)]/√2.

At early times the sign of Q is that of −B, and at late times it is that of A. Put the well at negative Q. An atom coming from the well has B > 0, and it has crossed if it ends with A > 0.

Student: A and B do not commute. You cannot assign both signs at once.

Lecturer: I don't. I prepare a state with B > 0 and ask for the probability of A > 0. When B acts as multiplication, A = i d/dB. With g = ε/(ħω_b), the energy equation is

i(B d/dB + ½)φ = gφ,

whose solution for B > 0 is φ = B^(−½−ig). I set φ = 0 for B < 0. The change to the A representation is a Fourier transform:

ψ(A) = (2π)^(−½) ∫₀^∞ dB exp(iAB) B^(−½−ig)
= (2π)^(−½) Γ(½ − ig) (−iA)^(−½+ig).

The integral is understood with a damping factor exp(−δB) and δ → 0 from above. This fixes the phase: −iA equals |A| exp(−iπ/2) for A > 0 and |A| exp(+iπ/2) for A < 0. Consequently

|ψ|² = |Γ(½ − ig)|² exp(±πg)/(2π|A|),

with the plus sign for A > 0. Both sides have the same dependence on |A|, so the probabilities are in the ratio exp(πg) : exp(−πg), and

P = 1/[1 + exp(−2πg)].

Student: So at the top itself half the atoms get through. Where is the crossover temperature?

Lecturer: Already in the exponent. Define

T_c = hν_b/(2πk).

Since ħω_b = hν_b, we have 2πg = ε/(kT_c). Let y = ε/(kT_c) and a = T_c/T = u_b/(2π). The barrier factor κ is the energy integral divided by its classical value kT:

κ = a ∫ dy exp(−ay)/[1 + exp(−y)], with y from −∞ to ∞.

For y → ∞ the integrand falls as exp(−ay). For y → −∞ it behaves as exp[(1 − a)y], so convergence requires 0 < a < 1, that is, T > T_c. Substituting t = exp(−y) gives

∫₀^∞ dt t^(a−1)/(1 + t) = Γ(a)Γ(1 − a) = π/sin(πa),

where the last step is Euler's reflection formula. With πa = u_b/2,

κ = (u_b/2)/sin(u_b/2).

Student: And the hyperbolic sines?

Lecturer: They are harmonic partition functions. One mode contributes

Σₙ exp[−(n + ½)u] = exp(−u/2)/[1 − exp(−u)] = 1/[2 sinh(u/2)].

Thus 1/Z₀ = ∏ᵢ 2 sinh(uᵢ/2), while the sum over saddle states is 1/∏ⱼ 2 sinh(u'ⱼ/2). Inserting both, and kTκ for the energy integral, gives the rate you quoted, for T > T_c.

Student: Now recover Vineyard, or I won't believe the prefactor.

Lecturer: Let h → 0 at fixed T and fixed frequencies. Each 2 sinh(u/2) tends to u, and κ tends to 1. There is one more mode in the numerator than in the denominator, so one factor h/kT survives and cancels kT/h:

w → w_V = (∏ᵢ νᵢ / ∏ⱼ ν'ⱼ) exp(−ΔE/kT).

Student: Then at high temperature I multiply Vineyard's rate by Wigner's 1 + u_b²/24 and I am done?

Lecturer: No. That is the expansion of κ alone, from z/sin z = 1 + z²/6 + … with z = u_b/2. But 2 sinh(u/2) = u(1 + u²/24 + …) has a correction of the same order. Together,

w/w_V = 1 + (1/24)[Σᵢ uᵢ² − Σⱼ u'ⱼ² + u_b²] + ….

The well modes raise the rate and the stable saddle modes lower it, both in the same order as the Wigner term.

Student: What about T_c? The sine vanishes at u_b = 2π, so your rate is infinite. Atoms don't jump infinitely fast.

Lecturer: The infinity comes from premise 3. At a = 1 the integrand tends to 1 for y → −∞, so the integral grows without limit as its lower end goes to −∞. Stop the integral at y = −b and, at T = T_c,

κ = ln[1 + exp(b)],

which is finite. The divergence marks the temperature at which the unbounded parabola ceases to define a rate.

Student: But a well has a lowest level. Doesn't premise 1 supply such a stop?

Lecturer: It does. No atom arrives with E below the well's zero-point energy ½Σᵢhνᵢ. In the lowest saddle channel, the energies that can arrive therefore end at a depth

D = ΔE + ½Σⱼ hν'ⱼ − ½Σᵢ hνᵢ

below the top, when D > 0. The part of κ from ε < −D measures how far premises 1 and 3 conflict.

Student: Put numbers in. Take hydrogen near crossover.

Lecturer: Take a model hydrogen atom in a body-centred cubic metal line of a chip's wiring, with the metal atoms held at rest, so N = 3. All its parameters are assumed. The well quanta hνᵢ are 100 meV once and 150 meV twice. The stable saddle quanta are 160 meV twice, the unstable mode has hν_b = 100 meV, and ΔE = 0.2 eV. Then

T_c = 185 K and D = 160 meV.

At 300 K:
u_b = 3.87
κ = 2.07, against 1.62 from 1 + u_b²/24
w = 2.59 × 10¹⁰ s⁻¹, against w_V = 9.28 × 10⁹ s⁻¹
part of κ from ε < −D: 1.6 percent

At 200 K:
u_b = 5.80
κ = 12.2, against 2.40 from 1 + u_b²/24
w = 4.70 × 10⁹ s⁻¹, against w_V = 1.94 × 10⁸ s⁻¹
part of κ from ε < −D: 46 percent

Student: So the larger barrier factor at 200 K is also the less trustworthy one.

Lecturer: Yes, in this model. Removing the energies that cannot arrive lowers κ in the lowest channel from 12.2 to 6.59 at 200 K, but from 2.07 to 2.04 at 300 K. On approaching T_c, the closed formula draws more of its value from depths at which the well has no state.